# The dipolar surface phonon of a small GaAs sphere

## Problem

An undoped GaAs sphere of radius $R=20$ nm stands in vacuum at room temperature. Its bulk optical phonons at long wavelength have the transverse energy $E_T=\hbar\omega_T=33.2$ meV and the longitudinal energy $E_L=\hbar\omega_L=36.2$ meV. Its relative permittivity well above the phonon energies, but below the electronic transitions, is $\varepsilon_\infty=10.9$. These are rough typical values. Find the energy of the free lattice oscillation in which the sphere carries an oscillating electric dipole moment, treating the electric field as electrostatic at each instant. How does this energy lie relative to $E_T$ and $E_L$?

**The lattice permittivity.** Let $w$ be the relative displacement of the two sublattices, $\mu$ their reduced mass, $q$ the effective charge and $n$ the number of ion pairs per volume. With time dependence $e^{-i\omega t}$ and no damping,

$$-\omega^2 w=-\omega_T^2 w+\frac{q}{\mu}E,\qquad P=nqw+\epsilon_0(\varepsilon_\infty-1)E .$$

Here $E$ is the macroscopic field; local-field corrections are absorbed in $q$ and $\omega_T$. The first equation gives $w=(q/\mu)E/(\omega_T^2-\omega^2)$. Inserting this in $P=\epsilon_0(\varepsilon-1)E$ gives

$$\varepsilon(\omega)=\varepsilon_\infty+\frac{S}{\omega_T^2-\omega^2},\qquad S=\frac{nq^2}{\epsilon_0\mu}>0 .$$

This vanishes at $\omega_L^2=\omega_T^2+S/\varepsilon_\infty$, so $S=\varepsilon_\infty(\omega_L^2-\omega_T^2)$. Over a common denominator,

$$\varepsilon(\omega)=\varepsilon_\infty\frac{\omega_L^2-\omega^2}{\omega_T^2-\omega^2}. \tag{1}$$

## A tempting solution, which is wrong

"In a free oscillation there is no external charge, so $\nabla\cdot\mathbf D=0$. Nothing drives a displacement field, hence $\mathbf D=0$. Inside the sphere $\mathbf D=\epsilon_0\varepsilon\mathbf E$, and $\mathbf E$ is not zero because the polarized sphere has surface charge. Therefore $\varepsilon=0$, and by (1) the energy is $E_L=36.2$ meV, just as in the bulk."

## Where it fails

The faulty step goes from $\nabla\cdot\mathbf D=0$ to $\mathbf D=0$. A field without divergence need not vanish: its lines can close on themselves, passing through the sphere and returning through the vacuum.

The modes that do have $\mathbf D=0$ everywhere cannot be the one asked for. In the vacuum $\mathbf D=\epsilon_0\mathbf E$, so there would be no field outside, and the potential would be constant over the surface, with some value $\phi_s$. Inside, $\mathbf D=\epsilon_0\mathbf E+\mathbf P=0$ gives $\mathbf P=-\epsilon_0\mathbf E=\epsilon_0\nabla\phi$. The total dipole moment is then

$$\int\mathbf P\,dV=\epsilon_0\int\nabla\phi\,dV=\epsilon_0\,\phi_s\oint\mathbf n\,dS=0,$$

because the outward normal $\mathbf n$ integrates to zero over a closed surface. These are bulk longitudinal modes confined in the sphere. A mode with a dipole moment must have a field outside, and the boundary conditions decide its frequency.

## The right solution

**Fields.** In the nonretarded limit $\nabla\times\mathbf E=0$, so $\mathbf E=-\nabla\phi$. In each region $\varepsilon$ is uniform. Where it is finite and nonzero, $\nabla\cdot(\varepsilon\nabla\phi)=0$ reduces to $\nabla^2\phi=0$. The solutions of dipole symmetry are $r\cos\theta$ and $\cos\theta/r^2$. The second is singular at the centre and the first grows without limit far away, so

$$\phi_{\rm in}=A\,r\cos\theta,\qquad \phi_{\rm out}=B\,\frac{\cos\theta}{r^2}.$$

**Matching at $r=R$.** Continuity of the potential, which also makes the tangential field continuous, requires

$$AR=\frac{B}{R^2}\quad\Rightarrow\quad B=AR^3 .$$

There is no free surface charge, so $\varepsilon\,\partial\phi/\partial r$ is continuous:

$$\varepsilon A=-\frac{2B}{R^3}=-2A .$$

A nonzero mode has $A\neq0$, and therefore

$$\varepsilon(\omega_F)=-2. \tag{2}$$

The radius has dropped out, since electrostatics contains no length with which $R$ could be compared. The two energies at which $\varepsilon$ is zero or infinite need a separate look, because the potential inside need not have the form $A\,r\cos\theta$ there. At $E_L$, $\varepsilon=0$ makes the normal component of $\mathbf D$ vanish at the surface, so $B=0$. At $E_T$, where $\varepsilon$ diverges, a finite $\mathbf D$ requires $\mathbf E=0$ inside; the potential is then constant over the surface, and again $B=0$. Without a dipole field outside, the sphere has no dipole moment, so neither bulk energy belongs to the mode asked for.

**Frequency.** Insert (1) in (2) and multiply by the denominator:

$$\varepsilon_\infty(\omega_L^2-\omega_F^2)=-2(\omega_T^2-\omega_F^2).$$

Collecting the terms in $\omega_F^2$ on one side gives $(\varepsilon_\infty+2)\,\omega_F^2=\varepsilon_\infty\omega_L^2+2\omega_T^2$, or

$$\omega_F^2=\frac{\varepsilon_\infty\,\omega_L^2+2\,\omega_T^2}{\varepsilon_\infty+2}. \tag{3}$$

At $\omega=0$, (1) gives the static permittivity $\varepsilon_s=\varepsilon_\infty\omega_L^2/\omega_T^2$. Replacing $\varepsilon_\infty\omega_L^2$ by $\varepsilon_s\omega_T^2$ yields the equivalent form

$$\omega_F^2=\omega_T^2\,\frac{\varepsilon_s+2}{\varepsilon_\infty+2}.$$

**Order of the three energies.** Subtracting $\omega_T^2$ from (3), and (3) from $\omega_L^2$,

$$\omega_F^2-\omega_T^2=\frac{\varepsilon_\infty(\omega_L^2-\omega_T^2)}{\varepsilon_\infty+2},\qquad
\omega_L^2-\omega_F^2=\frac{2(\omega_L^2-\omega_T^2)}{\varepsilon_\infty+2}. \tag{4}$$

Both are positive because $\varepsilon_\infty>0$ and $\omega_L>\omega_T$. Hence $E_T<E_F<E_L$ strictly, with $E_F=\hbar\omega_F$.

**Numbers.** Energies may replace frequencies in (3), since the factor $\hbar^2$ is common:

$$E_F^2=\frac{10.9\times1310.44+2\times1102.24}{12.9}\ \text{meV}^2=1278.16\ \text{meV}^2 ,$$

so $E_F=35.75$ meV, or about 288 cm$^{-1}$. It lies 2.55 meV above $E_T$ and 0.45 meV below $E_L$. The second form, with $\varepsilon_s=12.96$, gives the same energy. The inputs are rough, so as a statement about GaAs the result is about 35.8 meV; the further digits serve to compare small shifts within the model.

As a test that does not presuppose the radial forms $r$ and $1/r^2$, the dipolar potential equation was solved by finite elements between $R/50$ and $50R$. One mode was found strictly between $E_T$ and $E_L$, at 35.751 meV, where $\varepsilon=-2.000$.

## Why the mode lies between the bulk energies

The ordering has a cause more general than the algebra. Multiply $\nabla\cdot(\varepsilon\nabla\phi)=0$ by $\phi$ and integrate over all space by parts. The surface terms at $r=R$ cancel, because $\phi$ and $\varepsilon\,\partial\phi/\partial r$ are continuous there. The term at infinity vanishes, because $\phi\,\partial\phi/\partial r$ falls as $r^{-5}$ while the area grows as $r^2$. What remains is

$$\varepsilon\int_{\rm in}|\nabla\phi|^2dV+\int_{\rm out}|\nabla\phi|^2dV=0. \tag{5}$$

Both integrals are positive for a mode with a field outside, so $\varepsilon$ must be negative. By (1), $\varepsilon$ is positive below $\omega_T$, where numerator and denominator are both positive, and above $\omega_L$, where both are negative. It is negative between them. There its slope,

$$\frac{d\varepsilon}{d(\omega^2)}=\frac{\varepsilon_\infty(\omega_L^2-\omega_T^2)}{(\omega_T^2-\omega^2)^2}>0,$$

takes it from $-\infty$ up to zero, so it passes $-2$ once.

The number 2 also follows from (5). The inner integral is $A^2\cdot\tfrac{4\pi}{3}R^3$. Outside, $|\nabla\phi|^2=B^2(4\cos^2\theta+\sin^2\theta)/r^6=B^2(1+3\cos^2\theta)/r^6$. The angular integral of $1+3\cos^2\theta$ is $4\pi(1+1)=8\pi$, and $\int_R^\infty r^{-4}dr=1/(3R^3)$. With $B=AR^3$ the outer integral is $\tfrac{8\pi}{3}A^2R^3$, twice the inner one.

**Why it lies so close to $E_L$.** The field acting back on the ions sets the stiffening above $\omega_T$. The ionic part of the polarization is $P_{\rm ion}=nqw=\epsilon_0(\varepsilon-\varepsilon_\infty)E$. Solving for the field in the two cases,

$$E=-\frac{P_{\rm ion}}{\epsilon_0\,\varepsilon_\infty}\ \ (\varepsilon=0),\qquad E=-\frac{P_{\rm ion}}{\epsilon_0(\varepsilon_\infty+2)}\ \ (\varepsilon=-2).$$

For equal ionic displacement, the field in the sphere is $\varepsilon_\infty/(\varepsilon_\infty+2)=0.845$ of that in the bulk longitudinal mode. The equation of motion turns this into the same fraction of the rise in $\omega^2$, which is the first relation in (4). If the electrons did not screen at all, $\varepsilon_\infty=1$, the fraction would be $1/3$. For $\varepsilon_\infty\to\infty$ at fixed $\omega_T$ and $\omega_L$, the surface mode approaches $\omega_L$.

## How the mode shows itself

Apply a uniform field $E_0$ along the axis. Then $\phi_{\rm in}=-E_{\rm in}r\cos\theta$ and $\phi_{\rm out}=(-E_0r+B/r^2)\cos\theta$. Matching gives $E_{\rm in}=E_0-B/R^3$ and $\varepsilon E_{\rm in}=E_0+2B/R^3$. Eliminating $E_{\rm in}$,

$$B=R^3E_0\,\frac{\varepsilon-1}{\varepsilon+2},$$

and the dipole moment is $4\pi\epsilon_0B$. Its denominator vanishes at condition (2).

A friction term with constant rate $\gamma$ changes $\omega_T^2-\omega^2$ into $X=\omega_T^2-\omega^2-i\gamma\omega$ in the form $\varepsilon=\varepsilon_\infty+S/X$. Then

$$\frac{\varepsilon-1}{\varepsilon+2}=\frac{(\varepsilon_\infty-1)X+S}{(\varepsilon_\infty+2)X+S}
=\frac{\varepsilon_\infty-1}{\varepsilon_\infty+2}+\frac{3S}{(\varepsilon_\infty+2)^2}\,\frac{1}{\omega_F^2-\omega^2-i\gamma\omega}.$$

The last step uses $X+S/(\varepsilon_\infty+2)=\omega_F^2-\omega^2-i\gamma\omega$, which follows from (4). The absorbed power is proportional to $\omega$ times the imaginary part, hence to

$$\frac{\gamma\omega^2}{(\omega_F^2-\omega^2)^2+\gamma^2\omega^2}=\frac{\gamma}{(\omega_F^2-\omega^2)^2/\omega^2+\gamma^2}.$$

It is largest at $\omega=\omega_F$ and falls to half where $|\omega_F^2-\omega^2|=\gamma\omega$. The two half-height frequencies obey $\omega_+^2-\omega_F^2=\gamma\omega_+$ and $\omega_F^2-\omega_-^2=\gamma\omega_-$. Adding these and dividing by $\omega_++\omega_-$ gives $\omega_+-\omega_-=\gamma$. In this model, damping broadens the absorption line without moving its peak. For a rough $\hbar\gamma=0.3$ meV, the width is smaller than the 0.45 meV that separates the peak from $E_L$.

## A second case: an oxide shell

Let a shell of relative permittivity $\varepsilon_{\rm sh}$ reach from $R$ to $b$, with potential $(A'r+B'/r^2)\cos\theta$. Outside it the potential is $C\cos\theta/r^2$. Matching at $b$ gives

$$A'+\frac{B'}{b^3}=\frac{C}{b^3},\qquad \varepsilon_{\rm sh}\!\left(A'-\frac{2B'}{b^3}\right)=-\frac{2C}{b^3}.$$

Inserting the first in the second gives $(\varepsilon_{\rm sh}+2)A'=2(\varepsilon_{\rm sh}-1)B'/b^3$. Define $s=A'R^3/B'$. Dividing the displacement condition at $R$ by the potential condition there,

$$s=\frac{2(\varepsilon_{\rm sh}-1)}{\varepsilon_{\rm sh}+2}\frac{R^3}{b^3},\qquad
\varepsilon=\varepsilon_{\rm sh}\,\frac{s-2}{s+1}.$$

For $\varepsilon_{\rm sh}=1$ this returns $-2$. For a very thick shell, $s\to0$ and $\varepsilon\to-2\varepsilon_{\rm sh}$. With a 2 nm shell and a rough $\varepsilon_{\rm sh}=3$, the required core permittivity is $-2.62$, and the mode moves down by 0.11 meV. The oxide's own phonons can make its permittivity larger at this energy; a value of 10 would give a shift of 0.35 meV. As long as the shell permittivity is positive, the mode stays between $E_T$ and $E_L$, because the argument from (5) is unchanged. Close to an oxide phonon the shell permittivity can also be negative, and then this is not assured: for $\varepsilon_{\rm sh}=-0.1$ the formula above asks for a core permittivity of $+2.2$, which (1) does not supply between $E_T$ and $E_L$.

## The model beside a real sphere

The chosen energies and $\varepsilon_\infty$ are typical of bulk GaAs at room temperature, and the corrections below use the same sphere unless another size is named.

- **Retardation.** The vacuum wavelength at $E_F$ is 34.7 μm, so $2\pi R/\lambda=0.0036$. Matching the full Maxwell fields, with an outgoing wave outside, shifts the mode by only $-6\times10^{-6}$ meV. At $R=1000$ nm the shift is $-0.015$ meV, and radiation adds a width of 0.005 meV.
- **Phonon dispersion.** Equation (1) assumes long-wavelength phonons. As a rough measure, take a longitudinal branch that falls as $6\,\text{meV}\times\sin^2(ka/4)$, with lattice constant $a=0.565$ nm and wavenumber $k=\pi/R$. The fall is 0.003 meV at 20 nm but 0.13 meV at 3 nm, where a local permittivity becomes doubtful. This figure refers to the longest confined waves only. The branch also falls through $E_F$ at shorter wavelengths, and those confined modes mix with the surface mode. In a continuum estimate with no normal displacement at the surface and $\hbar\gamma=0.3$ meV, the peak at 20 nm hardly moves, but the line widens by about 0.02 meV, growing roughly as $1/R$, and at 3 nm it splits.
- **Temperature.** If cooling raises both bulk energies by a rough 0.4 meV, $E_F$ rises by 0.40 meV.
- **Free electrons.** These add $-\varepsilon_\infty\omega_p^2/\omega^2$ to $\varepsilon$, where $\omega_p^2=Ne^2/(\epsilon_0\varepsilon_\infty m^*)$, $N$ is the electron density and $m^*=0.067$ free-electron masses. In this Drude model one electron in the sphere, $N=3.0\times10^{16}$ cm$^{-3}$, raises the mode by about 0.1 meV. At $10^{18}$ cm$^{-3}$ there are two coupled modes, near 29.7 and 44.6 meV. Size quantization of the electrons is ignored in these figures. With it, the shift caused by one electron depends in size and even in sign on the level it occupies (in a hard-wall estimate about $+0.11$, $+0.15$ and $-0.08$ meV for the three lowest levels), and at room temperature several levels are populated. At $10^{18}$ cm$^{-3}$ the sphere holds about 34 electrons, whose level spacings are comparable with the phonon energies; in a hard-wall estimate this moves the strongest line up by roughly 10 meV and adds further lines. The heavier mass higher in the conduction band would, by itself, lower the upper Drude mode by about 1 meV. The two energies therefore give the scale only. Also, $N$ counts mobile electrons, not donors. Surface states on bare GaAs can trap them all: emptying this sphere at $10^{18}$ cm$^{-3}$ takes a band bending of only about 0.09 V.

At $10^{18}$ cm$^{-3}$, free electrons thus cause the largest shift among the effects sized here; the Drude shift from a single electron is comparable with that from the oxide shell. In the Drude model at $10^{18}$ cm$^{-3}$ both coupled modes lie outside the interval from $E_T$ to $E_L$. They still satisfy $\varepsilon=-2$, but the electrons make $\varepsilon$ negative at energies where the lattice alone would keep it positive. The ordering $E_T<E_F<E_L$ is therefore assured here only for a sphere without free electrons. Departures from spherical shape also change the matching condition and are not estimated here. The numerical output below lists the main values used.

## Numbers as computed

```
Input transverse energy E_T: 33.2 meV
Input longitudinal energy E_L: 36.2 meV
Input eps_inf: 10.9 (no unit)
Input sphere radius: 20 nm
Static permittivity eps(0): 12.96 (no unit)
E_T squared: 1102.24 meV^2
E_L squared: 1310.44 meV^2
Weight of E_L squared: 0.8450 (no unit)
Weight of E_T squared: 0.1550 (no unit)
E_F squared: 1278.16 meV^2
Surface phonon energy E_F: 35.751 meV
Surface phonon wavenumber: 288.4 cm^-1
E_F - E_T: 2.551 meV
E_L - E_F: 0.449 meV
Finite-element mode energy: 35.751 meV
Permittivity at that energy: -2.000 (no unit)
Field integral outside/inside: 2.000 (no unit)
Vacuum wavelength at E_F: 34.7 um
2 pi R / wavelength: 0.00362 (no unit)
Retardation shift, R = 20 nm: -6.0e-06 meV
Retardation shift, R = 1000 nm: -0.0151 meV
Radiative width, R = 1000 nm: 0.0047 meV
Input damping: 0.3 meV
Absorption peak with damping: 35.751 meV
Absorption full width at half height: 0.300 meV
Input LO drop to zone edge: 6.0 meV
Input lattice constant: 0.565 nm
LO dispersion drop, R = 20 nm: 0.0030 meV
LO dispersion drop, R = 3 nm: 0.13 meV
Input rise of E_T and E_L on cooling: 0.4 meV
Shift of E_F on cooling: 0.40 meV
Input oxide shell thickness: 2 nm
Input oxide permittivity: 3.0 (no unit)
Core permittivity needed with shell: -2.621 (no unit)
Shift of E_F by oxide shell: -0.113 meV
Input electron mass ratio: 0.067 (no unit)
Density for one electron in sphere: 2.98e+16 cm^-3
Shift of E_F by one electron: 0.095 meV
Lower coupled mode at 1e18 cm^-3: 29.7 meV
Upper coupled mode at 1e18 cm^-3: 44.6 meV
```
